# k Mesh for a Kubo-Greenwood Product from the Mean Free Path: a program that tests the result

```python
"""
Result under test: to resolve the product G(k,E+i0) G(k,E-i0) of a random alloy
on every line of a uniform N x N x N mesh with relative error delta, one needs
    N = ln(1 + 2/delta) / asinh(Gamma/2)  ~  2 l ln(1 + 2/delta),
and since l ~ 1/c for dilute alloys, the number of k points grows as c**-3.
The whole-zone error of a curved Fermi surface is smaller and scales otherwise.

Symbols (energies in the hopping t, lengths in the lattice spacing a):
  band energy  -2 (cos kx + cos ky + cos kz);  c  impurity concentration
  Delta  impurity level relative to the host level;  Sigma  CPA self-energy
  Gamma = -Im Sigma;  l = 1/Gamma  largest mean free path along a cube axis
"""
import numpy as np
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import j0

ENERGY = -3.0
DELTA_LEVEL = 2.0
TOLERANCE = 0.01
rng = np.random.default_rng(12345)

# ---------- local Green function of the cubic band, from its time integral ----
times = np.linspace(0.0, 1500.0, 150001)
bessel_cubed = j0(2 * times) ** 3


def local_green(z):
    return -1j * simpson(bessel_cubed * np.exp(1j * z * times), x=times)


def solve_cpa(c):
    """Self-energy of the alloy with levels 0 (host) and DELTA_LEVEL."""
    sigma = complex(c * DELTA_LEVEL)
    for _ in range(200):
        f = local_green(ENERGY - sigma)
        t_host = -sigma / (1 + sigma * f)
        t_imp = (DELTA_LEVEL - sigma) / (1 - (DELTA_LEVEL - sigma) * f)
        t_mean = (1 - c) * t_host + c * t_imp
        change = t_mean / (1 + t_mean * f)
        sigma += change
        if abs(change) < 1e-11:
            break
    f = local_green(ENERGY - sigma)
    site_mean = (1 - c) / (1 / f + sigma) + c / (1 / f + sigma - DELTA_LEVEL)
    assert abs(site_mean - f) < 1e-8
    return sigma


k60 = 2 * np.cos(2 * np.pi * np.arange(60) / 60)
band_sum = k60[:, None, None] + k60[None, :, None] + k60[None, None, :]
direct = np.mean(1 / (ENERGY + 0.5j + band_sum))
assert abs(direct - local_green(ENERGY + 0.5j)) < 1e-4

# ---------- one mesh line: bound on the error over all lines ------------------


def line_green(z):
    """Average of 1/(z + 2 cos k) over k, from the complex pole momentum."""
    return -0.5j / np.sin(np.arccos(-z / 2))


gamma_test, n_test = 0.1, 40
z_lines = np.linspace(-3, 3, 301) + 1j * gamma_test


def mesh_line_average(n):
    k = 2 * np.pi * np.arange(n) / n
    return np.mean(1 / (z_lines[:, None] + 2 * np.cos(k)), axis=1)


dense = mesh_line_average(4000)
assert np.allclose(dense, line_green(z_lines), rtol=1e-8)
largest_error = np.max(np.abs(mesh_line_average(n_test) / dense - 1))
bound = 2 / np.expm1(n_test * np.arcsinh(gamma_test / 2))
assert np.isclose(largest_error, bound, rtol=1e-6)

# ---------- fastest line: explicit sums and search for the mesh ---------------


def fastest_line_error(gamma, n, kind="product"):
    """Relative error of an n-point sum against a far denser sum."""
    def average(points):
        k = 2 * np.pi * np.arange(points) / points
        product = 1 / ((2 * np.cos(k)) ** 2 + gamma ** 2)
        if kind == "velocity":
            product = product * 4 * np.sin(k) ** 2
        if kind == "imaginary":
            product = (gamma * product) ** 2
        return product.mean()
    return average(n) / average(4 * int(np.ceil(15 / gamma))) - 1


def search_mesh(gamma):
    """Smallest multiple of 4 (mesh points on the peaks) within tolerance."""
    low, high = 1, int(np.ceil(5 / gamma))
    assert fastest_line_error(gamma, 4 * high) < TOLERANCE
    while high - low > 1:
        middle = (low + high) // 2
        if fastest_line_error(gamma, 4 * middle) < TOLERANCE:
            high = middle
        else:
            low = middle
    return 4 * high


def rule_mesh(gamma):
    return int(np.ceil(np.log(1 + 2 / TOLERANCE) / np.arcsinh(gamma / 2)))


plain = fastest_line_error(gamma_test, n_test)
weighted = fastest_line_error(gamma_test, n_test, "velocity")
root = np.sqrt(4 + gamma_test ** 2)
assert np.isclose(weighted / plain, root / (root - gamma_test), rtol=1e-6)

# ---------- alloy series ------------------------------------------------------
t_matrix = DELTA_LEVEL / (1 - DELTA_LEVEL * local_green(ENERGY))
rate = -t_matrix.imag
concentrations = [0.001, 0.002, 0.01, 0.02, 0.05, 0.1, 0.2]
sigmas = [solve_cpa(c) for c in concentrations]
gammas = [-s.imag for s in sigmas]
rules = [rule_mesh(g) for g in gammas]
searches = [search_mesh(g) for g in gammas]
for sigma, n_rule, n_search in zip(sigmas, rules, searches):
    assert abs(ENERGY - sigma.real) < 4      # the fastest line exists
    assert abs(n_rule - n_search) <= 4
assert abs(gammas[0] / (0.001 * rate) - 1) < 0.02
power = 3 * np.log(searches[1] / searches[0]) / np.log(2)
assert abs(power + 3) < 0.05

# ---------- full Kubo-Greenwood product (Im G)**2: double poles ---------------


def double_pole_error(y):
    x = np.exp(-y)
    return 2 * (x / (1 - x) + y * x / (1 - x) ** 2)


y_full = brentq(lambda y: double_pole_error(y) - TOLERANCE, 1, 30)
gamma_one = gammas[2]
n_full = 4 * int(np.ceil(y_full / np.arcsinh(gamma_one / 2) / 4))
error_full = fastest_line_error(gamma_one, n_full, "imaginary")
y_used = n_full * np.arcsinh(gamma_one / 2)
assert np.isclose(error_full, double_pole_error(y_used), rtol=0.02)
assert np.isclose(double_pole_error(y_used), 2 * (1 + y_used) * np.exp(-y_used),
                  rtol=0.02)

# ---------- whole zone: rms error over random mesh shifts ---------------------


def zone_exact(energy, gamma):
    """Zone average of vx**2 G+ G-, with the kx integral done analytically."""
    u = 2 * np.cos(np.pi * (np.arange(400) + 0.5) / 400)
    z = energy + 1j * gamma + u[:, None] + u[None, :]
    return -np.mean((z + (4 - z * z) * line_green(z)).imag) / gamma


def zone_mesh(energy, gamma, n, shift):
    k = 2 * np.pi * (np.arange(n)[None, :] + shift[:, None]) / n
    u = 2 * np.cos(k)
    d = (energy + u[0])[:, None, None] + (u[1][:, None] + u[2][None, :])
    d *= d
    d += gamma ** 2
    np.reciprocal(d, out=d)
    return np.dot(4 * np.sin(k[0]) ** 2, d.sum(axis=(1, 2))) / n ** 3


def zone_rms(energy, gamma, n, samples):
    exact = zone_exact(energy, gamma)
    errors = [zone_mesh(energy, gamma, n, rng.random(3)) / exact - 1
              for _ in range(samples)]
    return np.sqrt(np.mean(np.square(errors)))


assert np.isclose(zone_mesh(ENERGY, 0.5, 60, np.zeros(3)),
                  zone_exact(ENERGY, 0.5), rtol=1e-4)

# fixed ratio N/l = 2: six neighbouring N average out the Fermi oscillations


def rms_fixed_ratio(first):
    values = [zone_rms(ENERGY, 2 / n, n, 30) for n in range(first, first + 6)]
    return np.sqrt(np.mean(np.square(values)))


rms_small, rms_large = rms_fixed_ratio(40), rms_fixed_ratio(80)
scaled_ratio = rms_large * 82.5 / (rms_small * 42.5)
assert 0.75 < scaled_ratio < 1.25            # sampling noise and finite l

# mesh much coarser than the peak: l times 8 and N**3 times 8, same rms error
rms_coarse = zone_rms(ENERGY, 1 / 100, 10, 3000)
rms_coarse_long = zone_rms(ENERGY, 1 / 800, 20, 3000)
assert abs(rms_coarse_long / rms_coarse - 1) < 0.15

sigma_ten = sigmas[5]
n_quarter = int(round(rules[5] / 4))
rms_ten = zone_rms(ENERGY - sigma_ten.real, gammas[5], n_quarter, 200)
line_ten = 2 / np.expm1(n_quarter * np.arcsinh(gammas[5] / 2))

# ---------- output ------------------------------------------------------------
print(f"energy E = {ENERGY:.1f} t, impurity level Delta = {DELTA_LEVEL:.1f} t")
print(f"line tolerance delta = {100 * TOLERANCE:.1f} %")
f_host = local_green(ENERGY)
print(f"host local Green function F(E) = {f_host.real:.4f} {f_host.imag:+.4f} i 1/t")
print(f"dilute rate -Im T = {rate:.4f} t")
print(f"ln(1 + 2/delta) = {np.log(1 + 2 / TOLERANCE):.3f}")
print(f"points per full peak width 1/l = {np.log(1 + 2 / TOLERANCE) / np.pi:.2f}")
print("c | Gamma (t) | Gamma/(c*rate) | l (a) | N rule | N search | N^3 rule")
for c, g, n_rule, n_search in zip(concentrations, gammas, rules, searches):
    print(f"{c:.3f} | {g:.6f} | {g / (c * rate):.3f} | {1 / g:.1f} | "
          f"{n_rule} | {n_search} | {float(n_rule) ** 3:.2e}")
print(f"power of c in N^3, searched, c = 0.001 to 0.002: {power:.3f}")
power_high = 3 * np.log(rules[6] / rules[5]) / np.log(2)
print(f"power of c in N^3, rule, c = 0.1 to 0.2: {power_high:.3f}")
print(f"line test: Gamma = {gamma_test} t, N = {n_test}")
print(f"  largest line error, direct = {largest_error:.5f}, bound = {bound:.5f}")
print(f"  fastest line with velocity factor: error = {weighted:.5f}")
print(f"(Im G)^2: needed kappa*N = {y_full:.3f}")
print(f"(Im G)^2 at c = 0.01: N = {n_full}, direct error = {100 * error_full:.3f} %")
print(f"(Im G)^2 at c = 0.01: N^3 = {float(n_full) ** 3:.2e}")
print("whole-zone rms error of velocity-weighted G+ G- over random mesh shifts:")
print(f"  N = 2 l, N = 40 to 45: {100 * rms_small:.2f} %")
print(f"  N = 2 l, N = 80 to 85: {100 * rms_large:.2f} %")
print(f"  ratio of (rms error times N), large to small: {scaled_ratio:.2f}")
print(f"  l = 100 a, N = 10: {100 * rms_coarse:.1f} %")
print(f"  l = 800 a, N = 20: {100 * rms_coarse_long:.1f} %")
print(f"c = 0.1 with quarter mesh N = {n_quarter}:")
print(f"  line error bound = {100 * line_ten:.1f} %")
print(f"  whole-zone rms error of velocity-weighted G+ G- = {100 * rms_ten:.2f} %")
print("no test failed")
```

Printed output:

```
energy E = -3.0 t, impurity level Delta = 2.0 t
line tolerance delta = 1.0 %
host local Green function F(E) = -0.2992 -0.2318 i 1/t
dilute rate -Im T = 0.3347 t
ln(1 + 2/delta) = 5.303
points per full peak width 1/l = 1.69
c | Gamma (t) | Gamma/(c*rate) | l (a) | N rule | N search | N^3 rule
0.001 | 0.000335 | 1.000 | 2987.9 | 31692 | 31692 | 3.18e+13
0.002 | 0.000669 | 1.000 | 1494.1 | 15848 | 15848 | 3.98e+12
0.010 | 0.003344 | 0.999 | 299.0 | 3172 | 3172 | 3.19e+10
0.020 | 0.006682 | 0.998 | 149.7 | 1588 | 1588 | 4.00e+09
0.050 | 0.016652 | 0.995 | 60.1 | 637 | 640 | 2.58e+08
0.100 | 0.033085 | 0.988 | 30.2 | 321 | 324 | 3.31e+07
0.200 | 0.064920 | 0.970 | 15.4 | 164 | 164 | 4.41e+06
power of c in N^3, searched, c = 0.001 to 0.002: -2.999
power of c in N^3, rule, c = 0.1 to 0.2: -2.907
line test: Gamma = 0.1 t, N = 40
  largest line error, direct = 0.31334, bound = 0.31334
  fastest line with velocity factor: error = 0.32981
(Im G)^2: needed kappa*N = 7.431
(Im G)^2 at c = 0.01: N = 4448, direct error = 0.995 %
(Im G)^2 at c = 0.01: N^3 = 8.80e+10
whole-zone rms error of velocity-weighted G+ G- over random mesh shifts:
  N = 2 l, N = 40 to 45: 1.59 %
  N = 2 l, N = 80 to 85: 0.78 %
  ratio of (rms error times N), large to small: 0.95
  l = 100 a, N = 10: 55.3 %
  l = 800 a, N = 20: 55.3 %
c = 0.1 with quarter mesh N = 80:
  line error bound = 72.6 %
  whole-zone rms error of velocity-weighted G+ G- = 0.81 %
no test failed
```
